# Cutoff, gap and preconditioning in conjugate-gradient Sternheimer solvers: a program that tests the result

```python
"""Projected conjugate gradients (CG) for the Sternheimer equation.

Result under test, in Hartree atomic units:
  A x = b,  A = Pc (H - eps_v) Pc,  b = -Pc dV psi_v,  H = T + V.
  Plain CG: condition number kappa is close to E_cut / gap, and the number of
  iterations is at most ceil(0.5 sqrt(kappa) ln(2/tol)).
  With K = 1/(T + tau), projected after use, the condition number is at most
  max(1, (Vmax - eps_min)/tau) * (1 + (tau + eps_v - Vmin)/gap),
  which does not contain E_cut but still contains the gap. The condition
  number itself settles to a limit as E_cut grows; it is not constant.
Symbols: Pc projects on empty states, eps_v is the highest occupied level,
eps_min the lowest one, tau the kinetic energy of psi_v, tol the relative
energy-norm error. Model: V(x) = -2 U cos(2 pi x / a), one filled band,
supercell of many cells. Coefficients are stored as [Bloch vector, G vector].
"""
from types import SimpleNamespace
import numpy as np

CELL = 5.0          # lattice constant a, bohr
N_CELLS = 600       # cells in the periodic supercell (even)
SITE = 0.3 * CELL   # centre of the perturbation, bohr
TOL = 1e-8          # relative energy-norm error at which CG stops


def build_crystal(strength, g_max):
    """Diagonalise every Bloch block; all blocks form one contiguous cutoff."""
    k = 2 * np.pi / (N_CELLS * CELL) * (np.arange(N_CELLS) - N_CELLS // 2)
    wave = k[:, None] + 2 * np.pi / CELL * np.arange(-g_max, g_max + 1)
    kinetic = wave**2 / 2
    size = 2 * g_max + 1
    idx = np.arange(size)
    ham = np.zeros((N_CELLS, size, size))
    ham[:, idx, idx] = kinetic
    ham[:, idx[:-1], idx[1:]] = -strength
    ham[:, idx[1:], idx[:-1]] = -strength
    levels, states = np.linalg.eigh(ham)
    top = int(np.argmax(levels[:, 0]))
    eps_v = levels[top, 0]
    psi_v = states[top, :, 0]
    return SimpleNamespace(
        U=strength, wave=wave, kinetic=kinetic, levels=levels, states=states,
        top=top, eps_v=eps_v, psi_v=psi_v, eps_min=levels[:, 0].min(),
        gap=levels[:, 1].min() - eps_v, cutoff=kinetic.max(),
        tau=np.sum(psi_v**2 * kinetic[top]))


def project_empty(s, x):
    occupied = s.states[:, :, 0]
    return x - occupied * np.sum(occupied * x, axis=1)[:, None]


def apply_operator(s, x):
    y = (s.kinetic - s.eps_v) * x
    y[:, 1:] -= s.U * x[:, :-1]
    y[:, :-1] -= s.U * x[:, 1:]
    return project_empty(s, y)


def right_hand_side(s, width):
    """-Pc dV psi_v, normalised; width 0 is a point perturbation."""
    b = np.zeros(s.wave.shape, dtype=complex)
    for coefficient, q_v in zip(s.psi_v, s.wave[s.top]):
        q = s.wave - q_v
        b -= coefficient * np.exp(-0.5 * (q * width)**2 - 1j * q * SITE)
    b = project_empty(s, b)
    return b / np.linalg.norm(b)


def sum_over_states(s, b):
    """Reference solution from the explicit sum over all empty states."""
    empty = s.states[:, :, 1:]
    amplitude = np.einsum('kgn,kg->kn', empty, b)
    amplitude = amplitude / (s.levels[:, 1:] - s.eps_v)
    return np.einsum('kgn,kn->kg', empty, amplitude)


def inner(x, y):
    return np.vdot(x, y).real


def run_cg(s, b, preconditioned):
    """Return iterations needed, final relative residual and energy error."""
    def precondition(r):
        if not preconditioned:
            return r
        return project_empty(s, r / (s.kinetic + s.tau))

    reference = sum_over_states(s, b)
    norm0 = np.sqrt(inner(reference, apply_operator(s, reference)))
    x = np.zeros_like(b)
    r = b.copy()
    z = precondition(r)
    p = z.copy()
    rz = inner(r, z)
    for iteration in range(1, 5001):
        ap = apply_operator(s, p)
        step = rz / inner(p, ap)
        x = x + step * p
        r = r - step * ap
        error = x - reference
        energy = max(inner(error, apply_operator(s, error)), 0.0)
        relative = np.sqrt(energy) / norm0
        if relative <= TOL:
            return iteration, np.linalg.norm(r) / np.linalg.norm(b), relative
        z = precondition(r)
        rz_new = inner(r, z)
        p = z + (rz_new / rz) * p
        rz = rz_new
    raise AssertionError("CG did not reach the tolerance")


def plain_condition(s):
    shifted = s.levels[:, 1:] - s.eps_v
    return shifted.max() / shifted.min()


def preconditioned_edges(s):
    """Extreme nonzero eigenvalues of sqrt(K) A sqrt(K), block by block."""
    empty = s.states[:, :, 1:]
    shifted = (s.levels[:, 1:] - s.eps_v)[:, None, :]
    operator = (empty * shifted) @ empty.transpose(0, 2, 1)
    root = 1 / np.sqrt(s.kinetic + s.tau)
    mu = np.linalg.eigvalsh(root[:, :, None] * operator * root[:, None, :])
    assert np.abs(mu[:, 0]).max() < 1e-10   # one occupied state per block
    return mu[:, 1:].min(), mu[:, 1:].max()


def iteration_bound(kappa):
    return int(np.ceil(0.5 * np.sqrt(kappa) * np.log(2 / TOL)))


def analyse(strength, g_max):
    s = build_crystal(strength, g_max)
    v_max, v_min = 2 * strength, -2 * strength
    assert s.gap > 0
    kappa = plain_condition(s)
    low = (s.cutoff - s.eps_v) / s.gap
    high = (s.cutoff + v_max - s.eps_v) / s.gap
    assert low * (1 - 1e-9) <= kappa <= high * (1 + 1e-9)
    mu_min, mu_max = preconditioned_edges(s)
    mu_max_bound = max(1.0, (v_max - s.eps_min) / s.tau)
    mu_max_floor = (s.cutoff - s.eps_v) / (s.cutoff + s.tau)
    mu_min_bound = 1 / (1 + (s.tau + s.eps_v - v_min) / s.gap)
    assert mu_max <= mu_max_bound * (1 + 1e-9)
    assert mu_max >= mu_max_floor * (1 - 1e-9)
    assert mu_min >= mu_min_bound * (1 - 1e-9)
    kappa_pc = mu_max / mu_min
    b = right_hand_side(s, 0.0)
    n_plain, residual, error = run_cg(s, b, False)
    n_pc, _, _ = run_cg(s, b, True)
    assert n_plain <= iteration_bound(kappa)
    assert n_pc <= iteration_bound(kappa_pc)
    assert residual <= np.sqrt(kappa) * error * (1 + 1e-3)
    return SimpleNamespace(
        s=s, kappa=kappa, low=low, high=high, mu_min=mu_min, mu_max=mu_max,
        mu_min_bound=mu_min_bound, mu_max_bound=mu_max_bound,
        mu_max_floor=mu_max_floor,
        kappa_pc=kappa_pc, kappa_pc_bound=mu_max_bound / mu_min_bound,
        n_plain=n_plain, n_pc=n_pc, residual=residual, error=error, b=b)


def fitted_exponent(results):
    log_kappa = np.log([r.kappa for r in results])
    log_count = np.log([r.n_plain for r in results])
    return np.polyfit(log_kappa, log_count, 1)[0]


# Cutoff series at fixed potential.
U_MAIN = 0.1
SMOOTH_WIDTH = 2.0
cutoff_series = [analyse(U_MAIN, g) for g in (2, 4, 8, 12)]
smooth = []
for r in cutoff_series:
    count, _, _ = run_cg(r.s, right_hand_side(r.s, SMOOTH_WIDTH), False)
    assert count <= iteration_bound(r.kappa)
    smooth.append(count)
cutoff_exponent = fitted_exponent(cutoff_series)
# Finite tolerance and integer counts shift a fitted exponent slightly.
assert abs(cutoff_exponent - 0.5) < 0.06
first, last = cutoff_series[0], cutoff_series[-1]
pc_counts = [r.n_pc for r in cutoff_series]
assert max(pc_counts) - min(pc_counts) <= 2
# The lower edge is fixed by low-energy states; the upper edge tends to 1
# with a correction of order 1/E_cut, so the condition number settles.
lower_edges = [r.mu_min for r in cutoff_series]
assert max(lower_edges) / min(lower_edges) < 1.001
assert abs(last.mu_max - 1) < 0.01
pc_kappas = np.array([r.kappa_pc for r in cutoff_series])
changes = np.abs(np.diff(pc_kappas)) / pc_kappas[-1]
assert np.all(np.diff(changes) < 0)
assert changes[-1] < 0.01
assert smooth[-1] < last.n_plain
assert smooth[-1] / smooth[0] < last.n_plain / first.n_plain

# Gap series at fixed cutoff.
gap_series = [analyse(u, 6) for u in (0.025, 0.05, 0.1, 0.2)]
gap_exponent = fitted_exponent(gap_series)
# The band-edge shape also changes with U, hence the wider margin.
assert abs(gap_exponent - 0.5) < 0.08
assert gap_series[0].kappa_pc > gap_series[-1].kappa_pc
assert gap_series[0].n_pc > gap_series[-1].n_pc

# The kinetic preconditioner mixes occupied states back in.
scaled = last.b / (last.s.kinetic + last.s.tau)
leak = np.linalg.norm(scaled - project_empty(last.s, scaled))
leak /= np.linalg.norm(scaled)
assert leak > 1e-3

print(f"lattice constant a = {CELL:.1f} bohr, cells = {N_CELLS}")
print(f"perturbation centre = {SITE:.2f} bohr")
print(f"smooth perturbation width = {SMOOTH_WIDTH:.1f} bohr")
print(f"energy-norm tolerance = {TOL:.0e}, ln(2/tol) = {np.log(2/TOL):.3f}")
print(f"CUTOFF SERIES, U = {U_MAIN:.3f} hartree")
print(f"values at the largest cutoff, {last.s.cutoff:.2f} hartree:")
print(f"  eps_v = {last.s.eps_v:.5f} hartree")
print(f"  eps_min = {last.s.eps_min:.5f} hartree")
print(f"  gap = {last.s.gap:.5f} hartree")
print(f"  tau = {last.s.tau:.5f} hartree")
print(f"  kappa lower, true, upper = "
      f"{last.low:.2f}, {last.kappa:.2f}, {last.high:.2f}")
print(f"  mu_min true, bound = {last.mu_min:.4f}, {last.mu_min_bound:.4f}")
print(f"  mu_max true, bound = {last.mu_max:.4f}, {last.mu_max_bound:.4f}")
print(f"  preconditioned kappa true, bound = "
      f"{last.kappa_pc:.3f}, {last.kappa_pc_bound:.3f}")
print(f"  final relative residual, plain CG = {last.residual:.2e}")
print(f"  final relative energy error, plain CG = {last.error:.2e}")
print(f"  occupied fraction (norm) in unprojected K b = {leak:.4f}")
print("plain CG, point perturbation (n = iterations):")
for r in cutoff_series:
    print(f"  Ecut {r.s.cutoff:7.2f} hartree, unknowns {r.b.size:5d}, "
          f"Ecut/gap {r.s.cutoff/r.s.gap:7.2f}, kappa {r.kappa:7.2f}, "
          f"n {r.n_plain}, bound {iteration_bound(r.kappa)}")
print("preconditioned spectral edges (floor = highest-plane-wave estimate):")
for r in cutoff_series:
    print(f"  Ecut {r.s.cutoff:7.2f} hartree, mu_min {r.mu_min:.5f}, "
          f"mu_max {r.mu_max:.5f}, floor {r.mu_max_floor:.5f}")
print("preconditioned CG, and plain CG for the smooth perturbation:")
for r, count in zip(cutoff_series, smooth):
    print(f"  Ecut {r.s.cutoff:7.2f} hartree, kappa_pc {r.kappa_pc:.4f}, "
          f"n_pc {r.n_pc}, bound {iteration_bound(r.kappa_pc)}, "
          f"n_smooth {count}")
print(f"fitted exponent of n in kappa, cutoff varied = {cutoff_exponent:.3f}")
print(f"GAP SERIES, Ecut = {gap_series[0].s.cutoff:.2f} hartree")
for r in gap_series:
    print(f"  U {r.s.U:.3f} hartree, gap {r.s.gap:.5f} hartree, "
          f"kappa {r.kappa:.2f}, n {r.n_plain}, "
          f"bound {iteration_bound(r.kappa)}, "
          f"kappa_pc {r.kappa_pc:.3f}, n_pc {r.n_pc}")
print(f"fitted exponent of n in kappa, gap varied = {gap_exponent:.3f}")
print("success")
```

Printed output:

```
lattice constant a = 5.0 bohr, cells = 600
perturbation centre = 1.50 bohr
smooth perturbation width = 2.0 bohr
energy-norm tolerance = 1e-08, ln(2/tol) = 19.114
CUTOFF SERIES, U = 0.100 hartree
values at the largest cutoff, 123.37 hartree:
  eps_v = 0.09145 hartree
  eps_min = -0.02466 hartree
  gap = 0.19920 hartree
  tau = 0.20295 hartree
  kappa lower, true, upper = 618.86, 618.87, 619.87
  mu_min true, bound = 0.4802, 0.2872
  mu_max true, bound = 0.9987, 1.1069
  preconditioned kappa true, bound = 2.080, 3.854
  final relative residual, plain CG = 1.05e-08
  final relative energy error, plain CG = 9.33e-09
  occupied fraction (norm) in unprojected K b = 0.1948
plain CG, point perturbation (n = iterations):
  Ecut    4.93 hartree, unknowns  3000, Ecut/gap   24.77, kappa   24.33, n 46, bound 48
  Ecut   15.99 hartree, unknowns  5400, Ecut/gap   80.26, kappa   79.81, n 84, bound 86
  Ecut   57.05 hartree, unknowns 10200, Ecut/gap  286.37, kappa  285.92, n 159, bound 162
  Ecut  123.37 hartree, unknowns 15000, Ecut/gap  619.32, kappa  618.87, n 234, bound 238
preconditioned spectral edges (floor = highest-plane-wave estimate):
  Ecut    4.93 hartree, mu_min 0.48030, mu_max 0.95473, floor 0.94270
  Ecut   15.99 hartree, mu_min 0.48021, mu_max 0.98722, floor 0.98182
  Ecut   57.05 hartree, mu_min 0.48021, mu_max 0.99695, floor 0.99486
  Ecut  123.37 hartree, mu_min 0.48021, mu_max 0.99873, floor 0.99762
preconditioned CG, and plain CG for the smooth perturbation:
  Ecut    4.93 hartree, kappa_pc 1.9878, n_pc 11, bound 14, n_smooth 44
  Ecut   15.99 hartree, kappa_pc 2.0558, n_pc 11, bound 14, n_smooth 76
  Ecut   57.05 hartree, kappa_pc 2.0761, n_pc 11, bound 14, n_smooth 134
  Ecut  123.37 hartree, kappa_pc 2.0798, n_pc 11, bound 14, n_smooth 193
fitted exponent of n in kappa, cutoff varied = 0.502
GAP SERIES, Ecut = 33.36 hartree
  U 0.025 hartree, gap 0.04999 hartree, kappa 663.91, n 242, bound 247, kappa_pc 7.829, n_pc 26
  U 0.050 hartree, gap 0.09990 hartree, kappa 332.47, n 171, bound 175, kappa_pc 3.951, n_pc 17
  U 0.100 hartree, gap 0.19920 hartree, kappa 167.01, n 121, bound 124, kappa_pc 2.071, n_pc 11
  U 0.200 hartree, gap 0.39371 hartree, kappa 84.80, n 87, bound 89, kappa_pc 1.707, n_pc 9
fitted exponent of n in kappa, gap varied = 0.498
success
```
